# How 1 GPa of Compression Slows Ion Hopping

**Problem.** In a resistive memory cell, silver ions move through a glass by hopping from site to site. Passing through the saddle between two sites makes the whole sample larger by the migration volume $V_m=10\ \text{Å}^3$. The cell is held at $T=300$ K.

(a) By what factor does a hydrostatic pressure $P=1$ GPa change the hop rate?

(b) How far do the compressibility of the solid and the stiffening of the site move this estimate?

(c) What happens to drift in a fixed electric field?

For (b) and (c), take a barrier $E_b=0.40$ eV, a hop length $a=0.30$ nm, a bulk modulus $B=25$ GPa, a field $F=1$ MV/cm and a film 20 nm thick. Compression counts as positive pressure.

## Solution

### (a) The leading estimate

At fixed temperature and pressure, a configuration with energy $U$ and sample volume $V$ has the weight $e^{-(U+PV)/k_BT}$. Summing these weights with the ion held at a given position defines the free energy $G$ of that position. Differentiating $G=-k_BT\ln\sum e^{-(U+PV)/k_BT}$ gives

$$\left(\frac{\partial G}{\partial P}\right)_T=\langle V\rangle .$$

Subtract the value for the well from that for the saddle. The barrier $\Delta G$ then obeys

$$\left(\frac{\partial \Delta G}{\partial P}\right)_T=V_m .$$

Here $V_m$ is a difference in the volume of the entire sample, not the size of the ion. If it does not depend on pressure, integration gives $\Delta G(P)=\Delta G(0)+PV_m$. The added term is the work of pushing the surroundings outward.

The rate follows from transition-state theory, which assumes thermal equilibrium in the well and no immediate return after the saddle is crossed. For an ion of mass $m$, the mean one-way speed factor is

$$\int_0^\infty u\,\sqrt{\frac{m}{2\pi k_BT}}\;e^{-mu^2/2k_BT}\,du=\sqrt{\frac{k_BT}{2\pi m}} .$$

This multiplies the probability density at the saddle. In a parabolic well of stiffness $\kappa$, that density is $e^{-\Delta G/k_BT}$ divided by $\int e^{-\kappa x^2/2k_BT}dx=\sqrt{2\pi k_BT/\kappa}$. Hence the rate in one direction is

$$\Gamma=\sqrt{\frac{k_BT}{2\pi m}}\sqrt{\frac{\kappa}{2\pi k_BT}}\;e^{-\Delta G/k_BT}
=\nu e^{-\Delta G/k_BT},\qquad \nu=\frac{1}{2\pi}\sqrt{\frac{\kappa}{m}} .$$

With $\nu$ also held fixed, it cancels from the ratio:

$$\boxed{\frac{\Gamma(P)}{\Gamma(0)}=e^{-PV_m/k_BT}}$$

The numbers are

$$PV_m=(10^9\ \text{Pa})(10^{-29}\ \text{m}^3)=1.0\times10^{-20}\ \text{J},$$

$$\frac{PV_m}{k_BT}=\frac{1.0\times10^{-20}\ \text{J}}{4.142\times10^{-21}\ \text{J}}=2.414,
\qquad e^{2.414}=11.2 .$$

Hopping is about eleven times slower. The work is 0.062 eV, small beside the 0.40 eV barrier but more than twice $k_BT$, which is why its effect is large. The barrier height itself is not needed at this order. If $V_m$ were negative, the same law would give a speed-up.

### (b) A compressible solid

Let $x$ be the ion's position along a line of equal sites and let $s=\sin^2(\pi x/a)$, so that $s=0$ in a well and $s=1$ at a saddle. A simple model energy is

$$U=E_bs+\frac{B(V-v)^2}{2v},\qquad v=V_0+V_ms .$$

The sample volume $V$ fluctuates about the relaxed volume $v$, and $V_0$ is the relaxed volume with the ion in its well. To include pressure, write $V=v+y$ and complete the square:

$$\frac{By^2}{2v}+P(v+y)=\frac{B}{2v}\left(y+\frac{Pv}{B}\right)^2+Pv\left(1-\frac{P}{2B}\right).$$

The integral over $y$ is Gaussian and equals $\sqrt{2\pi k_BTv/B}$. The free energy at position $x$ is therefore

$$G(x)=E_bs+Pv\left(1-\frac{P}{2B}\right)-\frac{k_BT}{2}\ln\frac{2\pi k_BTv}{B}.$$

The logarithm does not depend on pressure, so it cancels when the barriers at the two pressures are compared. The $V_0$ part of $Pv$ is common to well and saddle, so it cancels too. Pressure raises the barrier by

$$w=PV_m\left(1-\frac{P}{2B}\right)=0.0624\times0.98\ \text{eV}=0.0612\ \text{eV}.$$

This alone lowers the slowdown from 11.2 to $e^{w/k_BT}=10.7$. The size of this correction is an assumption of the model. Placing $v$ in the denominator of the elastic term makes the migration volume compress like the bulk, $V_m(P)=V_m(1-P/B)$. With $V_0$ there instead, $w=PV_m$ exactly. The compressibility of a real migration volume is a separate property of the defect, so the 2% indicates only the order of the effect.

The site also becomes stiffer. Near its bottom $s\simeq\pi^2x^2/a^2$. Apart from the small variation of the logarithm, $G$ rises as $(E_b+w)\pi^2x^2/a^2$. Setting this equal to $\kappa x^2/2$ gives

$$\kappa=\frac{2\pi^2(E_b+w)}{a^2}.$$

Since $\nu\propto\sqrt{\kappa}$, the attempt frequency grows by $\sqrt{1+w/E_b}=1.074$, and

$$\frac{\Gamma(0)}{\Gamma(P)}\simeq\frac{e^{w/k_BT}}{\sqrt{1+w/E_b}}=\frac{10.66}{1.074}=9.92 .$$

Direct numerical integration over $x$ and $V$, without the parabolic approximation, gives 9.90 for $V_0=1000\ \text{Å}^3$. Doubling $V_0$ leaves 9.90 unchanged, which tests the cancellation of the bulk compression work. In this model the estimate "eleven" becomes "ten". The stiffening, like the compressibility term, is a choice of the model: it arises because the volume follows the same profile $s$ as the energy. With the same $V_m$ but $v=V_0+V_ms^2$, pressure adds no curvature at the well bottom and the slowdown is about 10.6; with $v=V_0+V_m(2s-s^2)$ the added curvature doubles and it is about 9.3.

The stiffening also affects how a migration volume is read from rate data. At low pressure, $\ln\Gamma=\text{const}+\tfrac12\ln(E_b+w)-w/k_BT$ and $dw/dP=V_m$, so

$$-k_BT\left.\frac{\partial\ln\Gamma}{\partial P}\right|_{P=0}=V_m\left(1-\frac{k_BT}{2E_b}\right)=9.68\ \text{Å}^3 .$$

The slope of the integrated rates gives 9.67 Å$^3$. The activation volume read from these rates thus lies about 3% below $V_m$. The size of this offset is model-dependent: the two other volume profiles above give 9.97 and 9.36 Å$^3$, and the strong-friction limit below gives about $V_m(1-k_BT/E_b)$, 6 to 7% below $V_m$.

Strong friction changes the prefactor, because the ion may then recross the saddle many times. Let $p$ be the ion's probability density and $D_0$ its local diffusion constant. The current is

$$J=-D_0e^{-G/k_BT}\frac{d}{dx}\left(p\,e^{G/k_BT}\right).$$

For a steady current, integration over one period gives $J\int e^{G/k_BT}dx=-D_0\,\Delta q$, where $q=p\,e^{G/k_BT}$ changes little per period. The mean density is $q\int e^{-G/k_BT}dx/a$. Dividing $-J$ by the gradient of this mean density gives

$$D=\frac{D_0a^2}{\int_0^a e^{G/k_BT}dx\,\int_0^a e^{-G/k_BT}dx}.$$

The first integral is dominated by the saddle and the second by the well. Their curvatures have equal size here, so each integral contributes a width proportional to $(E_b+w)^{-1/2}$. With $D_0$ held fixed, the slowdown is $e^{w/k_BT}/(1+w/E_b)$, about 9.2 both by this formula and by numerical integration.

### (c) Drift

For a charge $+e$, the saddle on the downfield side lies $a/2$ from the well and is lowered by $eFa/2$. The opposite saddle is raised by the same amount. This holds while the field barely displaces the well and the saddles. The drift speed is the hop length times the difference of the two rates:

$$v_d=a\Gamma\left(e^{eFa/2k_BT}-e^{-eFa/2k_BT}\right)=2a\Gamma\sinh\frac{eFa}{2k_BT}.$$

At fixed $F$ and $a$, pressure enters through $\Gamma$ alone, so drift slows by the same factor as hopping.

For a silver ion the zero-pressure attempt frequency is 1.41 THz, which gives $\Gamma=2.69\times10^5\ \text{s}^{-1}$. The field argument is $0.015/0.02585=0.580$, and its hyperbolic sine is 0.613. Thus

$$v_d=2(0.30\ \text{nm})(2.69\times10^5\ \text{s}^{-1})(0.613)\simeq0.099\ \text{mm/s}.$$

Numerical integration in the tilted landscape gives 0.097 mm/s, and 0.0098 mm/s under pressure. The time for one ion to drift across 20 nm rises from 0.21 ms to 2.0 ms. This assumes a uniform field, no interaction between mobile ions, hops along the field and no recrossing of the saddle. The absolute speed is sensitive to the last two: two opposite hops per site pointing in random directions give about one third of it, and a friction rate equal to $2\pi\nu$ lowers it to about 0.060 mm/s. The slowdown under pressure is much less sensitive, falling from 9.9 toward 9.2 as friction grows.

## A few cases

The table uses the leading law of part (a), changing one condition at a time.

| Case | Exponent | Slowdown |
|---|---:|---:|
| Original problem | 2.41 | 11.2 |
| $V_m=8\ \text{Å}^3$ | 1.93 | 6.9 |
| $V_m=12\ \text{Å}^3$ | 2.90 | 18.1 |
| $T=358$ K (85 °C) | 2.02 | 7.6 |
| Biaxial compression, 1 GPa | 1.61 | 5.0 |

A 20% uncertainty in $V_m$ matters more than both corrections in part (b): it shifts the exponent by 0.48, while the two corrections together lower the logarithm of the slowdown by only about 0.12. In the hot case, the same mechanical work is divided by a larger $k_BT$.

In the last case, a film is compressed along two directions and free along the third. If the migration volume expands the sample equally in all directions, each direction carries $V_m/3$. The work is then $2PV_m/3$, with $P$ now denoting the size of each in-plane stress. An unequal expansion would give a different factor.

## Reading the estimate for a real device

The parameters are illustrative values meant to suggest a silver-conducting chalcogenide glass in conductive-bridge memory; they are not the measured values of a particular glass. The posed $V_m$ equals 6.0 cm³/mol, and 1 GPa is a high stress for a soft glass film. A film squeezed in its plane by its substrate but free at its top face is under biaxial, not hydrostatic, stress; if the migration volume expands equally in all directions, that change alone moves the leading factor from 11 to 5. A glass also has a spread of barriers and migration volumes, so one factor need not describe all hops. Switching may further depend on electrode reactions and filament growth, whose pressure dependence is not included here. Where the mobile defects are created thermally, their formation volume also affects the conductivity.

The temperature must be held at 300 K. In compression without heat loss, the Grüneisen parameter $\gamma$ relates heating to volume change by $dT/T=-\gamma\,dV/V$. With $dV/V=-dP/B$ and a rough $\gamma=1.5$, the first-order rise is

$$\Delta T=\frac{\gamma TP}{B}=\frac{1.5\times300\times1}{25}\ \text{K}=18\ \text{K}.$$

Until that heat escapes, the leading law of part (a) gives a slowdown of

$$\exp\left[\frac{E_b+PV_m}{k_B(T+\Delta T)}-\frac{E_b}{k_BT}\right]=4.1,$$

mainly because the warmer ion crosses the original barrier more easily (a factor 0.42; the smaller $PV_m/k_BT$ gives a further 0.87). The corrections of part (b) lower this to about 3.6. The number is sensitive to $\gamma$, which may be well below 1.5 in a soft glass: $\gamma=0.6$ gives a rise of about 7 K and a leading slowdown of about 7.4. The effect also requires the surroundings to warm with the film. For a rough thermal conductivity of 0.3 W/(m K) and a heat capacity of $1.5\times10^6$ J/(m³ K), a 20 nm film on a substrate at 300 K has a thermal diffusion time (thickness squared times heat capacity over conductivity) of about 2 ns. A poorly conducting substrate such as silica stretches the loss of 90% of the heat to about 15 ns, still far less than the wait of about 2 µs for one hop.

Two other effects are small for these numbers. Isotropic compression shortens each hop by about $P/3B=1.3\%$, which lowers the drift speed by 2.8% at fixed field if $\Gamma$ is unchanged. In the model of part (b), however, $\nu\propto1/a$, so the shorter hop also raises $\Gamma$ by about 1.4%, leaving a net reduction of about 1.5%. The field's own pressure scale, $\tfrac12\varepsilon_0\varepsilon_rF^2$, is 0.44 MPa for a rough relative permittivity $\varepsilon_r=10$, far below 1 GPa.

## Numbers as computed

```
temperature: 300 K
pressure: 1 GPa
migration volume: 10 angstrom^3
migration volume per mole: 6.022 cm^3/mol
barrier at zero pressure: 0.4 eV
hop length: 0.3 nm
bulk modulus: 25 GPa
model cell volume: 1000 angstrom^3
silver mass: 107.87 u
field: 1 MV/cm
film thickness: 20 nm
Gruneisen parameter: 1.5
relative permittivity: 10
1 GPa angstrom^3: 0.006242 eV
work P*Vm: 1e-20 J
work P*Vm: 0.06242 eV
thermal energy kT: 4.142e-21 J
thermal energy kT: 0.02585 eV
exponent P*Vm/kT: 2.414
leading slowdown: 11.18
leading rate ratio: 0.08943
barrier rise with compressibility: 0.06117 eV
slowdown with compressibility only: 10.66
attempt frequency increase factor: 1.074
slowdown formula with both corrections: 9.923
slowdown by integration: 9.899
slowdown by integration, doubled cell: 9.899
activation volume by integration: 9.665 angstrom^3
activation volume by formula: 9.677 angstrom^3
attempt frequency: 1.41 THz
hop rate by formula, zero pressure: 2.688e+05 1/s
hop rate by integration, zero pressure: 2.655e+05 1/s
hop rate by integration, under pressure: 2.682e+04 1/s
field argument qFa/2kT: 0.5802
drift speed by formula, zero pressure: 0.09893 mm/s
drift speed by integration, zero pressure: 0.09725 mm/s
drift speed by integration, under pressure: 0.00983 mm/s
drift slowdown by integration: 9.893
film crossing time, zero pressure: 0.2057 ms
film crossing time, under pressure: 2.035 ms
slowdown in strong friction: 9.196
leading slowdown, Vm 20 percent smaller: 6.9
leading slowdown, Vm 20 percent larger: 18.12
leading slowdown, 1 GPa biaxial stress: 5.001
temperature of hot use: 358.15 K
leading slowdown in hot use: 7.556
heating if compressed without heat loss: 18 K
slowdown while still heated: 4.063
drift factor from shorter hops: 0.9721
quantum rate factor, zero pressure: 1.0042
quantum rate factor, under pressure: 1.0049
pressure scale of the field: 0.4427 MPa
```
